**Two-pulse photon echo: master equation against the derived signal**

Pulses of areas θ1 and θ2, separated by τ, give an echo amplitude |sin θ1| sin²(θ2/2) exp(−2τ/T2) at time 2τ, and a coherent intensity proportional to its square. Here T2 is the coherence lifetime, T1 the population lifetime and σ the standard deviation of the Gaussian detuning distribution; the simple law needs short pulses and well-separated signals. The program solves the Lindblad master equation by matrix exponentials for 401 detunings and sums over the line. It asserts agreement with the derived three-term signal, the area law for several pulse pairs, the early shift of the maximum and the echo width. It also asserts the slope −4/T2 of the logarithmic intensity for two values of T1 at fixed T2. The output shows an amplitude of 0.4354 at 2τ = 40 ns and a maximum at 39.960 ns. Two further cases show the limits: overlap with free-induction signals at στ = 1, and a 30% lower amplitude with 4 ns pulses.

## Program and output

```python
"""Two-pulse echo of two-level atoms on a Gaussian inhomogeneous line.

Result under test: pulses of areas theta1 (time 0) and theta2 (time tau) give
    |<S(2 tau)>| = |sin(theta1)| sin(theta2/2)^2 exp(-2 tau/T2),
so the coherent intensity |<S>|^2 falls as exp(-4 tau/T2), if sigma*tau >> 1.
S = 2 rho_eg in the rotating frame; <> is the mean over detunings.
sigma: standard deviation of the detuning (rad/ns); T1, T2: population and
coherence lifetimes (ns); phi1, phi2: optical phases of the pulses (rad).
Reference side: Lindblad master equation, solved by matrix exponentials for
each detuning and summed over the line.  Basis order: ground, excited.
"""
import numpy as np
from scipy.linalg import expm

sigma, tau, T2, T1 = 0.5, 20.0, 100.0, 80.0
theta1, theta2 = np.pi / 3, 2 * np.pi / 3

detunings = np.linspace(-8 * sigma, 8 * sigma, 401)
spacing = detunings[1] - detunings[0]
weights = np.exp(-detunings**2 / (2 * sigma**2))
weights *= spacing / (sigma * np.sqrt(2 * np.pi))

identity = np.eye(2)
lower = np.array([[0, 1], [0, 0]], dtype=complex)      # |g><e|
excited = np.array([[0, 0], [0, 1]], dtype=complex)    # |e><e|


def liouvillian(detuning, rabi, t1):
    """Master-equation generator acting on the row-major density matrix."""
    ham = detuning * excited + 0.5 * rabi * (lower + lower.conj().T)
    gen = -1j * (np.kron(ham, identity) - np.kron(identity, ham.T))
    pure_dephasing = 1 / T2 - 1 / (2 * t1)
    for jump in (np.sqrt(1 / t1) * lower,
                 np.sqrt(2 * pure_dephasing) * excited):
        number = jump.conj().T @ jump
        gen = gen + np.kron(jump, jump.conj())
        gen = gen - 0.5 * (np.kron(number, identity)
                           + np.kron(identity, number.T))
    return gen


def propagators(duration, rabi=0.0, t1=T1):
    return np.array([expm(liouvillian(d, rabi, t1) * duration)
                     for d in detunings])


def evolve(props, states):
    return np.einsum('nij,nj->ni', props, states)


def hard_pulse(states, area, phase=0.0):
    coupling = np.exp(1j * phase) * lower.conj().T
    unitary = expm(-0.5j * area * (coupling + coupling.conj().T))
    return states @ np.kron(unitary, unitary.conj()).T


def ground():
    states = np.zeros((len(detunings), 4), dtype=complex)
    states[:, 0] = 1
    return states


def mean_signal(states):
    return 2 * np.dot(weights, states[:, 2])


def echo_law(area1, area2, delay):
    return (abs(np.sin(area1)) * np.sin(area2 / 2)**2
            * np.exp(-2 * delay / T2))


def derived_signal(t, delay, a1, a2, phi1=0.0, phi2=0.0):
    """Derived sum: first free induction, echo, second free induction."""
    def line(s):
        return np.exp(-0.5 * (sigma * s)**2)
    inversion = -1 + (1 - np.cos(a1)) * np.exp(-delay / T1)
    first = (-1j * np.sin(a1) * np.cos(a2 / 2)**2 * np.exp(1j * phi1)
             * np.exp(-t / T2) * line(t))
    echo = (1j * np.sin(a1) * np.sin(a2 / 2)**2
            * np.exp(1j * (2 * phi2 - phi1))
            * np.exp(-t / T2) * line(t - 2 * delay))
    second = (1j * np.sin(a2) * inversion * np.exp(1j * phi2)
              * np.exp(-(t - delay) / T2) * line(t - delay))
    return first + echo + second


# Complete time profile after the second pulse, with unequal optical phases.
phi1, phi2 = 0.4, 1.1
free_tau = propagators(tau)
states = evolve(free_tau, hard_pulse(ground(), theta1, phi1))
states = hard_pulse(states, theta2, phi2)
atom_start = 2 * abs(states[:, 2])
dt = 0.005
steps = 6000
small_step = propagators(dt)
times = tau + dt * np.arange(steps + 1)
profile = np.empty(steps + 1, dtype=complex)
echo_index = int(round(tau / dt))
for k in range(steps + 1):
    profile[k] = mean_signal(states)
    if k == echo_index:
        atom_end = 2 * abs(states[:, 2])
    states = evolve(small_step, states)
profile_error = np.max(abs(
    profile - derived_signal(times, tau, theta1, theta2, phi1, phi2)))
assert profile_error < 1e-8

# Every atom only loses coherence, while the sum vanishes and then revives.
assert np.max(abs(atom_end - atom_start * np.exp(-tau / T2))) < 1e-8
middle = abs(profile[echo_index // 2])
amplitude = abs(profile[echo_index])
assert middle < 1e-4 < amplitude
assert abs(amplitude - echo_law(theta1, theta2, tau)) < 1e-8

# Time of the maximum and intensity width, read from the computed profile.
late = times > 1.5 * tau
late_times, late_intensity = times[late], abs(profile[late])**2
peak_time = late_times[np.argmax(late_intensity)]
shift = 1 / (sigma**2 * T2)
assert abs(peak_time - (2 * tau - shift)) < 1.01 * dt
above_half = late_times[late_intensity >= 0.5 * late_intensity.max()]
width_numeric = above_half[-1] - above_half[0]
width = 2 * np.sqrt(np.log(2)) / sigma
assert abs(width_numeric - width) < 2.1 * dt


def echo_numeric(a1, a2, free):
    s = hard_pulse(evolve(free, hard_pulse(ground(), a1)), a2)
    return abs(mean_signal(evolve(free, s)))


# Area law for several pulse pairs.
for a1, a2 in ((0.3, 0.9), (1.1, 2.0), (np.pi / 2, np.pi / 2),
               (2.4, 2.8), (np.pi / 2, np.pi), (1.0, 4.5)):
    assert abs(echo_numeric(a1, a2, free_tau) - echo_law(a1, a2, tau)) < 1e-8
best = echo_numeric(np.pi / 2, np.pi, free_tau)
area_grid = np.linspace(0.1, np.pi, 12)
assert all(echo_numeric(a, b, free_tau) <= best + 1e-9
           for a in area_grid for b in area_grid)

# Decay with the pulse delay at fixed T2, for two population lifetimes.
delays = np.array([20.0, 30.0, 40.0, 50.0])
T1_long = 500.0
slopes = []
for t1 in (T1, T1_long):
    ten = propagators(10.0, t1=t1)
    free = ten @ ten
    intensities = []
    for delay in delays:
        intensities.append(echo_numeric(theta1, theta2, free)**2)
        free = free @ ten
    slopes.append(np.polyfit(delays, np.log(intensities), 1)[0])
    if t1 == T1:
        scan = intensities
    assert abs(slopes[-1] + 4 / T2) < 1e-7

# Short delay: the free-induction signals overlap the echo.
tau_short = 2.0
overlap = echo_numeric(theta1, theta2, propagators(tau_short))
overlap_derived = abs(derived_signal(2 * tau_short, tau_short,
                                     theta1, theta2))
overlap_echo_only = echo_law(theta1, theta2, tau_short)
assert abs(overlap - overlap_derived) < 1e-8
assert abs(overlap - overlap_echo_only) > 0.05


def finite_pulse_echo(length):
    """Rectangular pulses centred at 0 and tau; signal at 2 tau."""
    s = evolve(propagators(length, theta1 / length), ground())
    s = evolve(propagators(tau - length), s)
    s = evolve(propagators(length, theta2 / length), s)
    return abs(mean_signal(evolve(propagators(tau - length / 2), s)))


short_pulse, long_pulse = 0.1, 4.0
short_echo = finite_pulse_echo(short_pulse)
long_echo = finite_pulse_echo(long_pulse)
assert abs(short_echo / amplitude - 1) < 0.01
assert abs(long_echo / amplitude - 1) > 0.1

line_fwhm = 2 * np.sqrt(2 * np.log(2)) * sigma / (2 * np.pi)
print(f"Detuning standard deviation sigma: {sigma:.3f} rad/ns")
print(f"Inhomogeneous line FWHM: {line_fwhm:.4f} GHz")
print(f"Pulse delay tau: {tau:.1f} ns")
print(f"Coherence lifetime T2: {T2:.1f} ns")
print(f"Population lifetime T1: {T1:.1f} ns")
print(f"Pulse area theta1: {theta1:.4f} rad")
print(f"Pulse area theta2: {theta2:.4f} rad")
print(f"sigma*tau: {sigma * tau:.2f} (dimensionless)")
print(f"sin(theta1): {np.sin(theta1):.4f} (dimensionless)")
print(f"sin^2(theta2/2): {np.sin(theta2 / 2)**2:.4f} (dimensionless)")
print(f"Area factor: {echo_law(theta1, theta2, 0):.4f} (dimensionless)")
print(f"exp(-2 tau/T2): {np.exp(-2 * tau / T2):.4f} (dimensionless)")
print(f"exp(-4 tau/T2): {np.exp(-4 * tau / T2):.4f} (dimensionless)")
print(f"Echo amplitude at 2 tau, numerical: {amplitude:.4f} (|<S>|)")
print(f"Echo amplitude at 2 tau, law: "
      f"{echo_law(theta1, theta2, tau):.4f} (|<S>|)")
print(f"Echo intensity at 2 tau: {amplitude**2:.4f} (|<S>|^2)")
print(f"Signal at 1.5 tau: {middle:.2e} (|<S>|)")
print(f"Largest profile discrepancy: {profile_error:.1e} (in <S>)")
print(f"Peak time, numerical: {peak_time:.3f} ns (grid {dt:.3f} ns)")
print(f"Peak advance 1/(sigma^2 T2): {shift:.4f} ns")
print(f"Echo intensity FWHM, numerical: {width_numeric:.3f} ns")
print(f"Echo intensity FWHM, formula: {width:.3f} ns")
print(f"Amplitude for areas pi/2 and pi: {best:.4f} (|<S>|)")
print(f"Intensity for areas pi/2 and pi: {best**2:.4f} (|<S>|^2)")
for delay, value in zip(delays, scan):
    print(f"Echo intensity at delay {delay:.0f} ns: {value:.4f} (|<S>|^2)")
print(f"Log-intensity slope, T1 = {T1:.0f} ns: {slopes[0]:.5f} per ns")
print(f"Log-intensity slope, T1 = {T1_long:.0f} ns: {slopes[1]:.5f} per ns")
print(f"Predicted slope -4/T2: {-4 / T2:.5f} per ns")
print(f"Short delay: {tau_short:.1f} ns, "
      f"sigma*tau = {sigma * tau_short:.2f}")
print(f"Short delay, full signal at 2 tau: {overlap:.4f} (|<S>|)")
print(f"Short delay, echo term alone: {overlap_echo_only:.4f} (|<S>|)")
print(f"Echo with {short_pulse:.1f} ns pulses: {short_echo:.4f} (|<S>|)")
print(f"Echo with {long_pulse:.1f} ns pulses: {long_echo:.4f} (|<S>|)")
print("success")
```

Printed output:

```
Detuning standard deviation sigma: 0.500 rad/ns
Inhomogeneous line FWHM: 0.1874 GHz
Pulse delay tau: 20.0 ns
Coherence lifetime T2: 100.0 ns
Population lifetime T1: 80.0 ns
Pulse area theta1: 1.0472 rad
Pulse area theta2: 2.0944 rad
sigma*tau: 10.00 (dimensionless)
sin(theta1): 0.8660 (dimensionless)
sin^2(theta2/2): 0.7500 (dimensionless)
Area factor: 0.6495 (dimensionless)
exp(-2 tau/T2): 0.6703 (dimensionless)
exp(-4 tau/T2): 0.4493 (dimensionless)
Echo amplitude at 2 tau, numerical: 0.4354 (|<S>|)
Echo amplitude at 2 tau, law: 0.4354 (|<S>|)
Echo intensity at 2 tau: 0.1896 (|<S>|^2)
Signal at 1.5 tau: 1.23e-06 (|<S>|)
Largest profile discrepancy: 1.1e-14 (in <S>)
Peak time, numerical: 39.960 ns (grid 0.005 ns)
Peak advance 1/(sigma^2 T2): 0.0400 ns
Echo intensity FWHM, numerical: 3.330 ns
Echo intensity FWHM, formula: 3.330 ns
Amplitude for areas pi/2 and pi: 0.6703 (|<S>|)
Intensity for areas pi/2 and pi: 0.4493 (|<S>|^2)
Echo intensity at delay 20 ns: 0.1896 (|<S>|^2)
Echo intensity at delay 30 ns: 0.1271 (|<S>|^2)
Echo intensity at delay 40 ns: 0.0852 (|<S>|^2)
Echo intensity at delay 50 ns: 0.0571 (|<S>|^2)
Log-intensity slope, T1 = 80 ns: -0.04000 per ns
Log-intensity slope, T1 = 500 ns: -0.04000 per ns
Predicted slope -4/T2: -0.04000 per ns
Short delay: 2.0 ns, sigma*tau = 1.00
Short delay, full signal at 2 tau: 0.3321 (|<S>|)
Short delay, echo term alone: 0.6241 (|<S>|)
Echo with 0.1 ns pulses: 0.4353 (|<S>|)
Echo with 4.0 ns pulses: 0.3043 (|<S>|)
success
```
